# Curvature of a Stressed Bilayer and the Range of Stoney's Formula: verification in Python

```python
# Result under test: a film (thickness hf, biaxial modulus Mf) with mismatch
# strain em on a substrate (hs, Ms) bends, at minimum elastic energy, to
#   curvature = (6 em/hs) h m (1+h) / delta,   h = hf/hs,  m = Mf/Ms,
#   delta = 1 + 4 h m + 6 h^2 m + 4 h^3 m + h^4 m^2,
# which tends to Stoney's 6 Mf em hf/(Ms hs^2) for h -> 0 at fixed m.
# The plate starts flat and is wide compared with its thickness, and its bow
# stays small compared with the thickness.
# Biaxial modulus M = E/(1-nu). z is measured from the substrate midplane;
# positive curvature is concave on the film side; tension is positive.
# Working units: micrometre and GPa (so curvature is in 1/micrometre).
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import leggauss
from scipy.constants import epsilon_0, g as gravity
from scipy.optimize import brentq, least_squares, minimize_scalar
from scipy.sparse import coo_matrix, csc_matrix, eye, hstack
from scipy.sparse.linalg import spsolve


def bilayer(hs, hf, Ms, Mf, em):
    """Derived formulas: curvature, midplane strain, remaining fraction."""
    h, m = hf / hs, Mf / Ms
    delta = 1 + 4*h*m + 6*h**2*m + 4*h**3*m + h**4*m**2
    curvature = 6 * em * h * m * (1 + h) / (hs * delta)
    midplane = -em * h * m * (1 + h**3 * m) / delta
    return curvature, midplane, (1 + h**3 * m) / delta


def stoney(hs, hf, Ms, stress):
    return 6 * stress * hf / (Ms * hs**2)


# ---- symbolic minimisation of the energy ----
hs, hf, Ms, Mf, em, x, m, p = sp.symbols("hs hf Ms Mf em x m p", positive=True)
e0, k, z = sp.symbols("e0 k z", real=True)
energy = (sp.integrate(sp.expand(Ms * (e0 - k*z)**2), (z, -hs/2, hs/2))
          + sp.integrate(sp.expand(Mf * (e0 - k*z + em)**2),
                         (z, hs/2, hs/2 + hf)))
best = sp.solve([sp.diff(energy, e0), sp.diff(energy, k)], [e0, k], dict=True)[0]
f_curv, f_mid, f_left = bilayer(hs, hf, Ms, Mf, em)
mean_strain = em + best[e0] - best[k] * (hs + hf) / 2
assert sp.cancel(sp.together(best[k] - f_curv)) == 0
assert sp.cancel(sp.together(best[e0] - f_mid)) == 0
assert sp.cancel(sp.together(mean_strain / em - f_left)) == 0
energy_left = energy.subs(best) / (Mf * hf * em**2)
assert sp.cancel(sp.together(energy_left - f_left)) == 0
ratio = sp.cancel(sp.together((best[k] / stoney(hs, hf, Ms, Mf*em)).subs(
    {hf: x*hs, Mf: m*Ms})))
assert sp.simplify(ratio.subs(x, 0) - 1) == 0
assert sp.simplify(sp.diff(ratio, x).subs(x, 0) - (1 - 4*m)) == 0
stiff_limit = sp.cancel(sp.together(ratio.subs(m, p/x))).subs(x, 0)
assert sp.simplify(stiff_limit - 1/(1 + 4*p)) == 0

# ---- example inputs (rough typical values for sputtered AlN) ----
MF, NUF = 430.0, 0.25          # film biaxial modulus (GPa), Poisson ratio
MS, NUS = 180.0, 0.28          # substrate, round values
STRESS = 0.300                 # mismatch stress (GPa)
EM = STRESS / MF
CASES = {"wafer": (525.0, 1.0, 5.0e4), "thin plate": (10.0, 2.0, 250.0)}


def layer_points(hs, hf):
    """Two Gauss points per layer: (z, weight, modulus, Poisson, in film)."""
    points = []
    for low, thick, M, nu, film in ((-hs/2, hs, MS, NUS, 0),
                                    (hs/2, hf, MF, NUF, 1)):
        for t, w in zip(*leggauss(2)):
            points.append((low + thick*(t + 1)/2, w*thick/2, M, nu, film))
    return points


def free_disc_bow(hs, hf, R, em, terms):
    """Least-energy bow of a free disc, radial profiles free, finite slopes."""
    t, wt = leggauss(16)
    r = R * (t + 1) / 2
    power = 2 * np.arange(terms)
    hoop = (r / R)[:, None]**power
    radial = hoop * (power + 1)
    area = wt * r / R
    points = layer_points(hs, hf)

    def residual(c):
        a, b = c[:terms] * em, c[terms:] * em / (hs + hf)
        er = radial @ a + (r * (hoop @ b))**2 / 2
        et, kr, kt = hoop @ a, radial @ b, hoop @ b
        out = []
        for zz, w, M, nu, film in points:
            half_sum = (er + et - zz*(kr + kt))/2 + film*em
            half_diff = (er - et - zz*(kr - kt))/2
            scale = np.sqrt(area * w / (hs * MS)) / em
            out.append(scale * np.sqrt(M) * half_sum)
            out.append(scale * np.sqrt(M*(1 - nu)/(1 + nu)) * half_diff)
        return np.concatenate(out)

    fit = least_squares(residual, np.zeros(2*terms), jac="3-point",
                        ftol=1e-15, xtol=1e-14, gtol=1e-14)
    b = fit.x[terms:] * em / (hs + hf)
    return R**2 * np.sum(b / (power + 2))


def solid_disc(hs, hf, R, nr, ns, nf, plane_rim=False):
    """Axisymmetric solid elasticity, biquadratic elements.

    The rim is traction-free, or (plane_rim) its section stays plane while
    free to move and tilt, so that only its net force and moment vanish.
    """
    r = np.linspace(0, R, 2*nr + 1)
    zz = np.concatenate([np.linspace(-hs/2, hs/2, 2*ns + 1),
                         np.linspace(hs/2, hs/2 + hf, 2*nf + 1)[1:]])
    nz = len(zz)
    gp, gw = leggauss(3)
    N = [np.array([s*(s-1)/2, 1 - s*s, s*(s+1)/2]) for s in gp]
    dN = [np.array([s - 0.5, -2*s, s + 0.5]) for s in gp]
    stiff = []
    for M, nu in ((MS, NUS), (MF, NUF)):
        E = M * (1 - nu)
        C = np.zeros((4, 4))
        C[:3, :3] = E*nu/((1 + nu)*(1 - 2*nu))
        stiff.append(C + E/(2*(1 + nu)) * np.diag([2, 2, 2, 1]))
    prestress = np.array([STRESS, 0, STRESS, 0])
    rows, cols, vals = [], [], []
    load = np.zeros(2 * len(r) * nz)
    for i in range(nr):
        for j in range(ns + nf):
            film = j >= ns
            dr, dz = r[2*i+2] - r[2*i], zz[2*j+2] - zz[2*j]
            nodes = np.add.outer((2*i + np.arange(3))*nz,
                                 2*j + np.arange(3)).ravel()
            dof = np.concatenate([2*nodes, 2*nodes + 1])
            K = np.zeros((18, 18))
            for a in range(3):
                rg = r[2*i] + dr*(gp[a] + 1)/2
                for b in range(3):
                    by_r = np.outer(dN[a], N[b]).ravel() * 2/dr
                    by_z = np.outer(N[a], dN[b]).ravel() * 2/dz
                    B = np.zeros((4, 18))
                    B[0, :9], B[1, 9:] = by_r, by_z
                    B[2, :9] = np.outer(N[a], N[b]).ravel() / rg
                    B[3, :9], B[3, 9:] = by_z, by_r
                    w = gw[a]*gw[b]*dr*dz/4*rg
                    K += w * B.T @ stiff[int(film)] @ B
                    if film:
                        load[dof] -= w * B.T @ prestress
            rows.append(np.repeat(dof, 18))
            cols.append(np.tile(dof, 18))
            vals.append(K.ravel())
    size = len(load)
    K = coo_matrix((np.concatenate(vals), (np.concatenate(rows),
                    np.concatenate(cols))), shape=(size, size)).tocsc()
    removed = np.append(2*np.arange(nz), 2*ns + 1)
    rim = 2*((len(r) - 1)*nz + np.arange(nz))
    if plane_rim:
        removed = np.concatenate([removed, rim])
    keep = np.setdiff1d(np.arange(size), removed)
    allowed = eye(size, format="csc")[:, keep]
    if plane_rim:
        section = np.zeros((size, 2))
        section[rim, 0], section[rim, 1] = 1.0, zz/hs
        allowed = hstack([allowed, csc_matrix(section)]).tocsc()
    reduced = (allowed.T @ K @ allowed).tocsc()
    move = allowed @ spsolve(reduced, allowed.T @ load)
    move = move.reshape(len(r), nz, 2)
    return r, move[:, 2*ns + nf, 0], move[:, ns, 1]


def interior(r, u_film, w_mid):
    """Curvature and mean film stress read off at half the radius."""
    half = len(r) // 2
    curvature = 2 * (w_mid[half] - w_mid[0]) / r[half]**2
    return np.array([curvature, MF * (EM + u_film[half] / r[half])])


def graded_curvature(hs, hf, span):
    """Energy minimum for film stress rising by span from bottom to top."""
    matrix, target = [], []
    for zz, w, M, nu, film in layer_points(hs, hf):
        mismatch = film * (EM + span/MF * (zz - (hs + hf)/2)/hf)
        matrix.append(np.sqrt(w*M) * np.array([1, -zz]))
        target.append(-np.sqrt(w*M) * mismatch)
    return np.linalg.lstsq(np.array(matrix), np.array(target), rcond=None)[0][1]


print(f"film: M = {MF:.0f} GPa, Poisson ratio {NUF}")
print(f"substrate: M = {MS:.0f} GPa, Poisson ratio {NUS}")
print(f"modulus ratio m = {MF/MS:.4f}")
print(f"mismatch stress = {1e3*STRESS:.0f} MPa, strain = {EM:.4e}")

SPAN = 0.100                                   # GPa across the film
PIEZO, PERMITTIVITY = -1.0, 10 * epsilon_0     # C/m^2, F/m (rough, AlN)
field_per_strain = -2 * PIEZO / PERMITTIVITY   # zero displacement field
MF_OPEN = MF - PIEZO * field_per_strain * 1e-9
for name, (ths, thf, R) in CASES.items():
    curv, mid, left = bilayer(ths, thf, MS, MF, EM)
    simple = stoney(ths, thf, MS, STRESS)
    reported = curv * MS * ths**2 / (6 * thf)
    bow = curv * R**2 / 2
    tiny = 1e-3 * EM
    tiny_bow = bilayer(ths, thf, MS, MF, tiny)[0] * R**2 / 2
    assert abs(free_disc_bow(ths, thf, R, tiny, 4)/tiny_bow - 1) < 1e-5
    large4 = free_disc_bow(ths, thf, R, EM, 4)
    large5 = free_disc_bow(ths, thf, R, EM, 5)
    assert abs(large5/large4 - 1) < 1e-5
    assert abs(graded_curvature(ths, thf, 0.0)/curv - 1) < 1e-8
    graded = graded_curvature(ths, thf, SPAN)
    opened = bilayer(ths, thf, MS, MF_OPEN, STRESS/MF_OPEN)[0]
    print(f"-- {name}: hs = {ths:.0f} um, hf = {thf:.0f} um, R = {R/1e3:g} mm")
    print(f"h = {thf/ths:.6f}, 4hm = {4*thf/ths*MF/MS:.5f}")
    print(f"curvature, full formula = {1e6*curv:.5g} 1/m")
    print(f"curvature, Stoney = {1e6*simple:.5g} 1/m")
    print(f"ratio full/Stoney = {curv/simple:.5f}")
    print(f"radius of curvature = {1e-6/curv:.5g} m")
    print(f"bow = {bow:.4g} um, bow/thickness = {bow/(ths+thf):.4f}")
    print(f"substrate midplane strain = {mid:.4e}")
    print(f"remaining stress (energy) fraction = {left:.5f}")
    print(f"mean film stress left = {1e3*STRESS*left:.2f} MPa")
    print(f"stress Stoney would report = {1e3*reported:.2f} MPa")
    print(f"finite-slope change of bow = {100*(large5/bow-1):.3f} %")
    print(f"film stress gradient, change = {100*(graded/curv-1):.3f} %")
    print(f"open-circuit AlN, same mismatch stress, change = {100*(opened/curv-1):.3f} %")

# ---- solid elasticity for the thin plate ----
ths, thf, R = CASES["thin plate"]
curv, mid, left = bilayer(ths, thf, MS, MF, EM)
formula = np.array([curv, STRESS * left])
print("-- solid elasticity, thin plate")

# Rim section kept plane: no rim disturbance, so agreement must be close.
plane = interior(*solid_disc(ths, thf, R, 60, 4, 2, plane_rim=True))
assert np.all(np.abs(plane/formula - 1) < 1e-5)
print(f"plane rim: curvature = {1e6*plane[0]:.5g} 1/m")
print(f"plane rim: mean film stress = {1e3*plane[1]:.2f} MPa")

# Free rim: the interior shifts by powers of thickness/radius. Equal element
# sizes at three radii allow the first two powers to be eliminated. The
# tolerance covers the third power and rounding in slender discs.
shifts = []
for wide in (400.0, 800.0, 1600.0):
    found = interior(*solid_disc(ths, thf, wide, int(wide/4), 4, 2))
    shifts.append(found/formula - 1)
    print(f"free rim, R = {wide:.0f} um: curvature {100*shifts[-1][0]:+.4f} %")
limit_shift = (8*shifts[2] - 6*shifts[1] + shifts[0]) / 3
print(f"extrapolated to infinite R: {100*limit_shift[0]:+.5f} %")
assert np.all(np.abs(limit_shift) < 5e-5)

# Free rim at the example's own radius, on two meshes.
bows = []
for nr, ns, nf in ((60, 4, 2), (120, 8, 4)):
    r, u_film, w_mid = solid_disc(ths, thf, R, nr, ns, nf)
    bows.append(w_mid[-1] - w_mid[0])
assert abs(bows[1]/bows[0] - 1) < 2e-3
own = 100 * (interior(r, u_film, w_mid)/formula - 1)
inside = EM + u_film[len(r)//2] / r[len(r)//2]
radial_strain = EM + np.gradient(u_film, r)
disturbed = r[np.abs(radial_strain/inside - 1) > 0.01]
print(f"R = {R:.0f} um: curvature {own[0]:+.3f} %, stress {own[1]:+.3f} %")
print(f"rim effect on bow = {100*(bows[1]/(curv*R**2/2)-1):.3f} %")
print(f"mesh shift of bow = {100*(bows[1]/bows[0]-1):.4f} %")
print(f"rim zone at film midplane (1 % elastic strain change) = {R - disturbed.min():.1f} um")

# ---- range of Stoney's formula and the curvature maximum ----
def relative(h, modulus=MF):
    full = bilayer(1.0, h, MS, modulus, STRESS/modulus)[0]
    return full / stoney(1.0, h, MS, STRESS)


def peak(modulus):
    return minimize_scalar(
        lambda h: -bilayer(1.0, h, MS, modulus, STRESS/modulus)[0],
        bounds=(0.01, 2), method="bounded", options={"xatol": 1e-8}).x


assert abs(peak(MS) - 0.5) < 1e-5
print("-- full/Stoney and first-order estimate, this m")
for h in (0.001, 0.01, 0.1, 0.5, 1.0):
    print(f"h = {h:<5}: {relative(h):.5f}, {1 + (1 - 4*MF/MS)*h:.5f}")
limit = brentq(lambda h: relative(h) - 0.95, 1e-6, 1)
print(f"full/Stoney = 0.95 at h = {limit:.5f}")
print(f"that film on the wafer = {limit*CASES['wafer'][0]:.3f} um")
print(f"curvature maximum at h = {peak(MF):.4f} (m = 1: {peak(MS):.4f})")

# ---- temperature and gravity ----
EXPANSION_GAP, WARMING, DENSITY = 2e-6, 10.0, 2300.0   # 1/K, K, kg/m^3
thermal = EXPANSION_GAP * WARMING / EM
ths, thf, R = CASES["wafer"]
bow = bilayer(ths, thf, MS, MF, EM)[0] * R**2 / 2
thick, radius = ths*1e-6, R*1e-6
rigidity = MS*1e9 * thick**3 / (12 * (1 + NUS))
pressure = DENSITY * gravity * thick
t, wt = leggauss(12)
s, area = (t + 1)/2, wt * (t + 1)/4
n = 2 * np.arange(1, 4)
bend_r, bend_t = n*(n-1)*s[:, None]**(n-2), n*s[:, None]**(n-2)
cross = bend_r.T @ (area[:, None]*bend_t)
matrix = (bend_r.T @ (area[:, None]*bend_r) + bend_t.T @ (area[:, None]*bend_t)
          + NUS*(cross + cross.T))
push = (s[:, None]**n - 1).T @ area
sag = abs(np.linalg.solve(matrix, push).sum()) * pressure*radius**4/rigidity
closed = (5 + NUS)/(64*(1 + NUS)) * pressure*radius**4/rigidity
assert abs(sag/closed - 1) < 1e-8
print("-- other neglected effects")
print(f"stress span {1e3*SPAN:.0f} MPa; open-circuit M = {MF_OPEN:.1f} GPa")
print(f"{WARMING:.0f} K, gap {EXPANSION_GAP:.0e} 1/K: {100*thermal:.2f} %")
print(f"wafer sag on a rim support = {1e6*sag:.3f} um")
print(f"sag/bow = {100*1e6*sag/bow:.2f} %")
print("tests ok")
```

It prints:

```
film: M = 430 GPa, Poisson ratio 0.25
substrate: M = 180 GPa, Poisson ratio 0.28
modulus ratio m = 2.3889
mismatch stress = 300 MPa, strain = 6.9767e-04
-- wafer: hs = 525 um, hf = 1 um, R = 50 mm
h = 0.001905, 4hm = 0.01820
curvature, full formula = 0.035699 1/m
curvature, Stoney = 0.036281 1/m
ratio full/Stoney = 0.98394
radius of curvature = 28.012 m
bow = 44.62 um, bow/thickness = 0.0848
substrate midplane strain = -3.1177e-06
remaining stress (energy) fraction = 0.98207
mean film stress left = 294.62 MPa
stress Stoney would report = 295.18 MPa
finite-slope change of bow = -0.197 %
film stress gradient, change = 0.011 %
open-circuit AlN, same mismatch stress, change = -0.094 %
-- thin plate: hs = 10 um, hf = 2 um, R = 0.25 mm
h = 0.200000, 4hm = 1.91111
curvature, full formula = 67.227 1/m
curvature, Stoney = 200 1/m
ratio full/Stoney = 0.33613
radius of curvature = 0.014875 m
bow = 2.101 um, bow/thickness = 0.1751
substrate midplane strain = -9.5155e-05
remaining stress (energy) fraction = 0.28546
mean film stress left = 85.64 MPa
stress Stoney would report = 100.84 MPa
finite-slope change of bow = -0.772 %
film stress gradient, change = 1.368 %
open-circuit AlN, same mismatch stress, change = -3.657 %
-- solid elasticity, thin plate
plane rim: curvature = 67.227 1/m
plane rim: mean film stress = 85.64 MPa
free rim, R = 400 um: curvature +0.0070 %
free rim, R = 800 um: curvature +0.0035 %
free rim, R = 1600 um: curvature +0.0018 %
extrapolated to infinite R: +0.00008 %
R = 250 um: curvature +0.011 %, stress -0.028 %
rim effect on bow = -0.003 %
mesh shift of bow = -0.0005 %
rim zone at film midplane (1 % elastic strain change) = 11.5 um
-- full/Stoney and first-order estimate, this m
h = 0.001: 0.99151, 0.99144
h = 0.01 : 0.92069, 0.91444
h = 0.1  : 0.52157, 0.14444
h = 0.5  : 0.13746, -3.27778
h = 1.0  : 0.04981, -7.55556
full/Stoney = 0.95 at h = 0.00613
that film on the wafer = 3.216 um
curvature maximum at h = 0.3375 (m = 1: 0.5000)
-- other neglected effects
stress span 100 MPa; open-circuit M = 452.6 GPa
10 K, gap 2e-06 1/K: 2.87 %
wafer sag on a rim support = 2.813 um
sag/bow = 6.30 %
tests ok
```
